# Spurious forces and vibrational frequencies from the egg-box ripple: test program

```python
"""Egg-box ripple of a real-space grid: spurious forces and frequencies.

Result under test: if the energy of an atom of mass M moved along a grid axis is
    E(X) = E0 - A cos(G (X - X0)),   G = 2 pi / h,
then the largest force is G A and the harmonic frequency is G sqrt(A / M).
A: ripple amplitude (half of peak to valley), h: grid spacing, X: atom position.
Energies are in eV, lengths in angstrom, times in fs, frequencies in cm^-1.
A negative printed wavenumber denotes an imaginary frequency.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh

ANGSTROM = 1e-10
amplitude = 1e-3
spacing = 0.2
G = 2 * np.pi / spacing
mass = 12 * sc.atomic_mass
CM = 2 * np.pi * sc.c * 100          # rad/s per cm^-1


def wavenumber(force_constant):
    """Signed wavenumber of the carbon mass for a force constant in eV/A^2."""
    si = np.asarray(force_constant) * sc.e / ANGSTROM**2
    return np.sign(si) * np.sqrt(np.abs(si) / mass) / CM


# ---- Electron in a moving Gaussian well, diagonalized on a periodic grid ----
n_grid = 100
length = n_grid * spacing
grid = spacing * np.arange(n_grid)
well_depth = 20.0
hop = sc.hbar**2 / (2 * sc.m_e) / sc.e / ANGSTROM**2 / spacing**2
identity = np.eye(n_grid)
kinetic = hop * (2 * identity - np.roll(identity, 1, axis=0)
                 - np.roll(identity, -1, axis=0))


def energy_and_force(position, width):
    """Ground-state energy and its exact negative gradient on the grid."""
    offset = (grid - position + length / 2) % length - length / 2
    potential = -well_depth * np.exp(-offset**2 / (2 * width**2))
    values, vectors = eigh(kinetic + np.diag(potential),
                           subset_by_index=[0, 0])
    gradient = potential * offset / width**2
    return values[0], -np.sum(vectors[:, 0]**2 * gradient)


def scan(width, n_positions=32):
    """Half peak-to-valley height, largest force, and cosine coefficients."""
    positions = spacing * np.arange(n_positions) / n_positions
    data = np.array([energy_and_force(x, width) for x in positions])
    energies, forces = data.T
    orders = np.arange(1, n_positions // 2)
    coefficients = np.array([2 * np.mean(energies * np.cos(m * G * positions))
                             for m in orders])
    return np.ptp(energies) / 2, np.max(np.abs(forces)), orders, coefficients


def measured_curvature(center, width, step):
    """Force constant from a central difference of grid forces."""
    plus = energy_and_force(center + step, width)[1]
    minus = energy_and_force(center - step, width)[1]
    return -(plus - minus) / (2 * step)


smooth = 0.18
A_model, F_model, orders, coeff = scan(smooth)
minimum = 0.0 if coeff[0] < 0 else spacing / 2
K_model = measured_curvature(minimum, smooth, spacing / 1000)

# The energy repeats after one spacing, and the force is its gradient.
e_here, f_here = energy_and_force(0.03, smooth)
assert abs(energy_and_force(0.03 + spacing, smooth)[0] - e_here) < 1e-9
step = 1e-3
slope = (energy_and_force(0.03 + step, smooth)[0]
         - energy_and_force(0.03 - step, smooth)[0]) / (2 * step)
assert abs(f_here + slope) < 1e-3 * F_model

# Tolerance 0.5 percent: the computed ripple has weak higher harmonics.
assert abs(F_model / (G * A_model) - 1) < 5e-3
assert abs(K_model / (G**2 * A_model) - 1) < 5e-3

# Time the quarter period of a carbon mass released on the computed surface.
to_acceleration = sc.e / ANGSTROM / mass * 1e-20      # eV/A to A/fs^2
dt = 0.5
u, velocity, time = 0.02 * spacing, 0.0, 0.0
u_old = u
acceleration = energy_and_force(minimum + u, smooth)[1] * to_acceleration
while u > 0 and time < 2000:
    u_old = u
    velocity += 0.5 * dt * acceleration
    u += dt * velocity
    acceleration = energy_and_force(minimum + u, smooth)[1] * to_acceleration
    velocity += 0.5 * dt * acceleration
    time += dt
assert u <= 0
quarter_period = time - dt * (-u) / (u_old - u)
nu_timed = 1 / (4 * quarter_period * 1e-15 * sc.c * 100)
nu_model = float(wavenumber(G**2 * A_model))
assert abs(nu_timed / nu_model - 1) < 5e-3

# Finite displacements reduce the apparent force constant.
displacements = np.array([0.01, 0.05])
reduction = np.array([measured_curvature(minimum, smooth, d) / K_model
                      for d in displacements])
reduction_formula = np.sin(G * displacements) / (G * displacements)
assert np.allclose(reduction, reduction_formula, rtol=5e-3)

# A narrow well: the one-harmonic estimate fails, the full sum holds.
narrow = 0.05
A_narrow, F_narrow, orders_n, coeff_n = scan(narrow)
K_narrow = measured_curvature(0.0, narrow, spacing / 1000)
K_sum = -G**2 * np.sum(orders_n**2 * coeff_n)
narrow_ratio = K_narrow / (G**2 * A_narrow)
assert abs(K_sum / K_narrow - 1) < 1e-3
assert narrow_ratio > 1.1

# ---- Carbon estimate with the chosen round parameters ----
force = G * amplitude
K = G**2 * amplitude
nu = float(wavenumber(K))
period = 1e15 / (nu * sc.c * 100)
assert abs(nu - 150) < 1

# ---- Two carbon masses joined by a spring, each on the ripple ----
nu_bond = 1500.0
k_bond = 0.5 * mass * (nu_bond * CM)**2 * ANGSTROM**2 / sc.e


def pair_modes(first, bond):
    """Signed wavenumbers from a numerical Hessian of the total energy."""
    def total(x1, x2):
        ripple = -amplitude * (np.cos(G * x1) + np.cos(G * x2))
        return 0.5 * k_bond * (x2 - x1 - bond)**2 + ripple
    x = np.array([first, first + bond])
    d = 1e-3
    shifts = d * np.eye(2)
    hessian = np.zeros((2, 2))
    for i in range(2):
        hessian[i, i] = (total(*(x + shifts[i])) - 2 * total(*x)
                         + total(*(x - shifts[i]))) / d**2
    a, b = shifts
    hessian[0, 1] = hessian[1, 0] = (
        total(*(x + a + b)) - total(*(x + a - b))
        - total(*(x - a + b)) + total(*(x - a - b))) / (4 * d**2)
    return wavenumber(np.linalg.eigvalsh(hessian))


at_minima = pair_modes(0.0, 7 * spacing)
at_maxima = pair_modes(spacing / 2, 7 * spacing)
one_each = pair_modes(0.0, 7.5 * spacing)
assert np.allclose(at_minima, [nu, np.sqrt(nu_bond**2 + nu**2)], rtol=1e-3)
assert np.allclose(at_maxima, [-nu, np.sqrt(nu_bond**2 - nu**2)], rtol=1e-3)
assert np.allclose(one_each, [-nu**2 / nu_bond,
                             np.sqrt(nu_bond**2 + nu**4 / nu_bond**2)],
                   rtol=1e-3)

# ---- Quantum motion of the carbon mass in the ripple ----
E_R = (sc.hbar * G / ANGSTROM)**2 / (2 * mass) / sc.e
waves = np.arange(-10, 11)
H_ripple = np.diag(E_R * waves**2.0)
H_ripple -= amplitude / 2 * (np.eye(21, k=1) + np.eye(21, k=-1))
levels = np.linalg.eigvalsh(H_ripple)
quantum = sc.hbar * nu * CM / sc.e
assert abs(levels[0] / (-amplitude**2 / (2 * E_R)) - 1) < 1e-2
assert levels[0] + amplitude < 0.2 * quantum / 2

# ---- Ripple allowed for a chosen spurious frequency ----
nu_target = 10.0
allowed = mass * (nu_target * CM * ANGSTROM / G)**2 / sc.e
assert abs(wavenumber(G**2 * allowed) - nu_target) < 1e-8

print("CARBON ESTIMATE")
print(f"ripple amplitude A = {amplitude*1e3:.3f} meV")
print(f"grid spacing h = {spacing:.3f} angstrom")
print(f"carbon-12 mass = {mass:.5e} kg")
print(f"G = 2 pi/h = {G:.4f} 1/angstrom")
print(f"largest force = {force*1e3:.3f} meV/angstrom")
print(f"force constant = {K:.4f} eV/angstrom^2")
print(f"angular frequency = {nu*CM:.4e} rad/s")
print(f"spurious wavenumber = {nu:.2f} cm^-1")
print(f"harmonic period = {period:.1f} fs")
print(f"wavenumber if 1 meV is peak to valley = "
      f"{float(wavenumber(K/2)):.2f} cm^-1")
print(f"target spurious wavenumber = {nu_target:.1f} cm^-1")
print(f"allowed amplitude for target = {allowed*1e6:.3f} micro-eV")
print("ELECTRON IN A MOVING GAUSSIAN WELL")
print(f"well depth = {well_depth:.1f} eV; grid points = {n_grid}")
print(f"smooth well width = {smooth:.2f} angstrom")
print(f"computed ripple amplitude = {A_model*1e3:.4f} meV")
print(f"second/first harmonic = {abs(coeff[1]/coeff[0]):.2e}")
print(f"largest computed force = {F_model*1e3:.4f} meV/angstrom")
print(f"force from G A = {G*A_model*1e3:.4f} meV/angstrom")
print(f"computed curvature = {K_model:.5f} eV/angstrom^2")
print(f"curvature from G^2 A = {G**2*A_model:.5f} eV/angstrom^2")
print(f"timed carbon wavenumber = {nu_timed:.2f} cm^-1")
print(f"wavenumber from formula = {nu_model:.2f} cm^-1")
for d, r, rf in zip(displacements, reduction, reduction_formula):
    print(f"d = {d:.2f} angstrom: K ratio computed {r:.4f}, formula {rf:.4f}")
    print(f"  apparent wavenumber for 1 meV = "
          f"{float(wavenumber(K*rf)):.2f} cm^-1")
print(f"narrow well width = {narrow:.2f} angstrom")
print(f"narrow well amplitude = {A_narrow*1e3:.2f} meV")
print(f"narrow second/first harmonic = {abs(coeff_n[1]/coeff_n[0]):.4f}")
print(f"narrow curvature / (G^2 A) = {narrow_ratio:.4f}")
print(f"narrow harmonic sum / curvature = {K_sum/K_narrow:.6f}")
print("TWO CARBON MASSES (negative means imaginary)")
print(f"stretch without ripple = {nu_bond:.1f} cm^-1")
print(f"spring constant = {k_bond:.3f} eV/angstrom^2")
for label, modes in (("both at minima", at_minima),
                     ("both at maxima", at_maxima),
                     ("one at each", one_each)):
    print(f"{label}: {modes[0]:.2f} and {modes[1]:.2f} cm^-1")
print("QUANTUM CHECK")
print(f"E_R = {E_R*1e3:.2f} meV")
print(f"hbar omega = {quantum*1e3:.3f} meV")
print(f"harmonic zero-point energy = {quantum*500:.3f} meV")
print(f"ripple well depth 2A = {2*amplitude*1e3:.3f} meV")
print(f"true ground level above well bottom = "
      f"{(levels[0]+amplitude)*1e3:.4f} meV")
print(f"true ground level from mean energy = {levels[0]*1e6:.3f} micro-eV")
print("finished without a failed check")
```

Output:

```
CARBON ESTIMATE
ripple amplitude A = 1.000 meV
grid spacing h = 0.200 angstrom
carbon-12 mass = 1.99265e-26 kg
G = 2 pi/h = 31.4159 1/angstrom
largest force = 31.416 meV/angstrom
force constant = 0.9870 eV/angstrom^2
angular frequency = 2.8170e+13 rad/s
spurious wavenumber = 149.55 cm^-1
harmonic period = 223.0 fs
wavenumber if 1 meV is peak to valley = 105.75 cm^-1
target spurious wavenumber = 10.0 cm^-1
allowed amplitude for target = 4.471 micro-eV
ELECTRON IN A MOVING GAUSSIAN WELL
well depth = 20.0 eV; grid points = 100
smooth well width = 0.18 angstrom
computed ripple amplitude = 0.6366 meV
second/first harmonic = 9.91e-06
largest computed force = 19.9989 meV/angstrom
force from G A = 19.9989 meV/angstrom
computed curvature = 0.62830 eV/angstrom^2
curvature from G^2 A = 0.62828 eV/angstrom^2
timed carbon wavenumber = 119.21 cm^-1
wavenumber from formula = 119.32 cm^-1
d = 0.01 angstrom: K ratio computed 0.9836, formula 0.9836
  apparent wavenumber for 1 meV = 148.32 cm^-1
d = 0.05 angstrom: K ratio computed 0.6366, formula 0.6366
  apparent wavenumber for 1 meV = 119.32 cm^-1
narrow well width = 0.05 angstrom
narrow well amplitude = 479.12 meV
narrow second/first harmonic = 0.1769
narrow curvature / (G^2 A) = 1.7519
narrow harmonic sum / curvature = 1.000016
TWO CARBON MASSES (negative means imaginary)
stretch without ripple = 1500.0 cm^-1
spring constant = 49.645 eV/angstrom^2
both at minima: 149.54 and 1507.44 cm^-1
both at maxima: -149.54 and 1492.53 cm^-1
one at each: -14.91 and 1500.07 cm^-1
QUANTUM CHECK
E_R = 171.90 meV
hbar omega = 18.542 meV
harmonic zero-point energy = 9.271 meV
ripple well depth 2A = 2.000 meV
true ground level above well bottom = 0.9971 meV
true ground level from mean energy = -2.909 micro-eV
finished without a failed check
```
